**Oxygen 2p and sulfur 3p: radial size and plane-wave cutoff**

The program solves spherical LDA atoms in a B-spline basis and compares the pseudized O 2p and S 3p functions at equal residual kinetic energy. Here `u` is the radial function times r, `rc` the pseudization radius, `q` the wave number, and the residual is the kinetic energy of one electron above the cutoff q²/2. The program asserts agreement with hydrogenic energies and maxima, and with Gaussian-basis LDA levels and mean square radii. It also asserts that sulfur's potential is deeper than oxygen's for r below 5 bohr, that S 3p has one node and O 2p none, and that a point ion of charge +6 without a p core gives a 2p radius closer to oxygen's than to sulfur's. Each Troullier–Martins pseudopotential must reproduce its atomic level, and the stretching law is compared with an explicitly stretched function. With rc at 1.3 times the outer maximum and a residual of 1 mHa, the cutoffs are 48.3 Ha for O 2p and 5.9 Ha for S 3p, while the all-electron order is reversed. At rc = 1.5 bohr, a PAW partial wave without norm conservation lowers the oxygen cutoff from 28.6 to 15.3 Ha.

## Check in Python

```python
# RESULT UNDER TEST: after pseudization at the same multiple of the outer radial
# maximum, O 2p needs a higher plane-wave cutoff than S 3p at equal residual
# kinetic energy, because S 3p is kept out by a p core shell and O 2p is not.
# Symbols (hartree atomic units): u = r*R(r), normalized to 1; V = effective LDA
# potential; eps = orbital energy; rc = pseudization radius; q = wave number;
# residual = kinetic energy of one electron above the cutoff q^2/2.
import math
import numpy as np
from scipy.constants import physical_constants
from scipy.integrate import cumulative_trapezoid
from scipy.interpolate import BSpline
from scipy.linalg import eigh, solve
from scipy.optimize import brentq
from numpy.polynomial import Polynomial
from pyscf import gto, dft

HARTREE_EV = physical_constants['Hartree energy in eV'][0]
gauss_x, gauss_w = np.polynomial.legendre.leggauss(12)


def panels(edges):
    """Composite Gauss quadrature: nodes and weights."""
    mid, half = (edges[1:] + edges[:-1]) / 2, np.diff(edges) / 2
    return ((mid[:, None] + half[:, None] * gauss_x).ravel(),
            (half[:, None] * gauss_w).ravel())


# ---------- radial B-spline basis, zero at both ends ----------
DEG, BOX = 8, 30.0
breaks = BOX * np.expm1(6 * np.linspace(0, 1, 61)) / np.expm1(6)
breaks[0], breaks[-1] = 0.0, BOX
knots = np.concatenate([np.zeros(DEG), breaks, np.full(DEG, BOX)])
n_basis = len(knots) - DEG - 1
r, w = panels(breaks)
all_splines = BSpline(knots, np.eye(n_basis), DEG)
B = all_splines(r)[:, 1:-1]
D = all_splines.derivative()(r)[:, 1:-1]
overlap = B.T @ (w[:, None] * B)
stiffness = D.T @ (w[:, None] * D)


def radial_states(V, l):
    """Three lowest radial states in potential V (given on the mesh r)."""
    pot = w * (V + l * (l + 1) / (2 * r**2))
    H = stiffness / 2 + B.T @ (pot[:, None] * B)
    return eigh(H, overlap, subset_by_index=[0, 2])


def as_function(c):
    """Spline for u(r), positive at its largest extremum."""
    f = BSpline(knots, np.concatenate([[0.0], c, [0.0]]), DEG)
    x = np.linspace(0.01, 12, 2400)
    y = f(x)
    s = np.sign(y[np.argmax(abs(y))])
    return BSpline(knots, s * f.c, DEG)


def main_maximum(f):
    x = np.linspace(0.01, 12, 2400)
    i = np.argmax(f(x))
    return brentq(f.derivative(), x[i - 1], x[i + 1])


def v_xc(rho):
    """Slater exchange plus Perdew-Wang correlation, unpolarized."""
    rho = np.maximum(rho, 1e-30)
    rs = (3 / (4 * np.pi * rho))**(1 / 3)
    A, a1, b = 0.0310907, 0.21370, (7.5957, 3.5876, 1.6382, 0.49294)
    s = np.sqrt(rs)
    Q = 2 * A * (b[0] * s + b[1] * rs + b[2] * s**3 + b[3] * rs**2)
    dQ = A * (b[0] / s + 2 * b[1] + 3 * b[2] * s + 4 * b[3] * rs)
    L = np.log1p(1 / Q)
    ec = -2 * A * (1 + a1 * rs) * L
    dec = -2 * A * a1 * L + 2 * A * (1 + a1 * rs) * dQ / (Q * (Q + 1))
    return -(3 * rho / np.pi)**(1 / 3) + ec - rs * dec / 3


def solve_atom(Z, shells):
    """shells: (l, index within l, occupation). Returns V and p states."""
    n_el = sum(s[2] for s in shells)
    V = -(1 + (Z - 1) * np.exp(-r * Z**(1 / 3))) / r
    for _ in range(500):
        states = [radial_states(V, l) for l in (0, 1)]
        P = sum(occ * (B @ states[l][1][:, i])**2 for l, i, occ in shells)
        c = solve(stiffness, B.T @ (w * P / r), assume_a='pos')
        V_new = (-Z / r + n_el / BOX + (B @ c) / r
                 + v_xc(P / (4 * np.pi * r**2)))
        change = np.max(abs(r * (V_new - V)))
        if change < 1e-7:
            break
        V = V + 0.35 * (V_new - V)
    assert change < 1e-7, 'self-consistency not reached'
    return V, radial_states(V, 1)


# ---------- hydrogenic test of solver and of the maxima 4/Z and 12/Z ----------
Zh = 3.0
eh, ch = radial_states(-Zh / r, 1)
hyd_max = [main_maximum(as_function(ch[:, i])) for i in (0, 1)]
assert np.allclose(eh[:2], [-Zh**2 / 8, -Zh**2 / 18], atol=1e-6)
assert np.allclose(hyd_max, [4 / Zh, 12 / Zh], atol=1e-4)

# ---------- LDA atoms ----------
V_O, (e_O, c_O) = solve_atom(8, [(0, 0, 2), (0, 1, 2), (1, 0, 4)])
V_S, (e_S, c_S) = solve_atom(16, [(0, 0, 2), (0, 1, 2), (0, 2, 2),
                                  (1, 0, 6), (1, 1, 4)])
V_pt, (e_pt, c_pt) = solve_atom(6, [(0, 1, 2), (1, 0, 4)])  # empty 1s
u_O, u_S = as_function(c_O[:, 0]), as_function(c_S[:, 1])
u_S2p, u_pt = as_function(c_S[:, 0]), as_function(c_pt[:, 0])
m_O, m_S, m_S2p, m_pt = [main_maximum(f) for f in (u_O, u_S, u_S2p, u_pt)]
eps_O, eps_S = e_O[0], e_S[1]


def gaussian_atom(symbol, n_closed):
    """Same LDA atom in an even-tempered Gaussian basis, p shell 4/3 each."""
    basis = [[0, [0.05 * 2.2**k, 1.0]] for k in range(19)]
    basis += [[1, [0.04 * 2.2**k, 1.0]] for k in range(14)]
    mol = gto.M(atom=symbol + ' 0 0 0', basis={symbol: basis}, verbose=0)
    mf = dft.RKS(mol)
    mf.xc = 'lda,pw'

    def occupations(mo_energy=None, mo_coeff=None):
        order = np.argsort(mo_energy)
        occ = np.zeros(len(mo_energy))
        occ[order[:n_closed]] = 2
        occ[order[n_closed:n_closed + 3]] = 4 / 3
        return occ

    mf.get_occ = occupations
    mf.kernel()
    v = mf.mo_coeff[:, n_closed]
    return mf.mo_energy[n_closed], v @ mol.intor('int1e_r2') @ v


gauss_eps = []
for symbol, n_closed, eps, f in (('O', 2, eps_O, u_O), ('S', 6, eps_S, u_S)):
    eg, r2g = gaussian_atom(symbol, n_closed)
    gauss_eps.append(eg)
    assert abs(eg - eps) < 5e-4, (symbol, eg, eps)
    assert abs(r2g / np.sum(w * r**2 * f(r)**2) - 1) < 5e-3

# ---------- cause of the outward push ----------
x = np.linspace(0.02, m_S, 2000)
sign_S = np.where(np.diff(np.sign(u_S(x))) != 0)[0]
assert len(sign_S) == 1                      # one node in S 3p
node_S = brentq(u_S, x[sign_S[0]], x[sign_S[0] + 1])
assert np.all(u_O(np.linspace(0.02, 8, 2000)) > 0)   # no node in O 2p
assert np.all(V_S[r < 5] < V_O[r < 5])       # S attracts more strongly
assert m_S2p < m_O < m_S and m_S / m_O > 1.5
assert abs(m_pt - m_O) < 0.5 * (m_S - m_O)   # no exclusion: oxygen-like size
rn, wn = panels(np.linspace(0, node_S, 9))
inner_charge = np.sum(wn * u_S(rn)**2)


# ---------- pseudization ----------
def all_electron(f):
    df = f.derivative()
    return lambda s: (f(s), df(s))


def join(inner, f, rc):
    """Wave (u, u') equal to inner below rc and all-electron above."""
    outer = all_electron(f)

    def wave(s):
        a, b = inner(np.minimum(s, rc)), outer(s)
        return np.where(s < rc, a[0], b[0]), np.where(s < rc, a[1], b[1])
    return wave


def troullier_martins(f, rc):
    """Norm-conserving u = r^2 exp(p), p even polynomial in t = r/rc."""
    d = [float(f.derivative(k)(rc)) if k else float(f(rc)) for k in range(5)]
    g1 = d[1] / d[0]
    g2 = d[2] / d[0] - g1**2
    g3 = d[3] / d[0] - 3 * g1 * g2 - g1**3
    g4 = d[4] / d[0] - 4 * g1 * g3 - 3 * g2**2 - 6 * g1**2 * g2 - g1**4
    goal = np.array([math.log(d[0] / rc**2), (g1 - 2 / rc) * rc,
                     (g2 + 2 / rc**2) * rc**2, (g3 - 4 / rc**3) * rc**3,
                     (g4 + 12 / rc**4) * rc**4])
    M = np.array([[math.perm(2 * i, k) for i in range(7)]
                  for k in range(5)], float)
    free = [0, 3, 4, 5, 6]
    s, ws = panels(np.linspace(0, rc, 9))
    target = np.sum(ws * f(s)**2)

    def exponent(a1):
        a = np.zeros(7)
        a[1], a[2] = a1, -a1**2 / 7          # flat potential at the origin
        a[free] = np.linalg.solve(M[:, free], goal - M[:, 1:3] @ a[1:3])
        full = np.zeros(13)
        full[::2] = a
        return Polynomial(full)

    def norm_error(a1):
        e = np.minimum(2 * exponent(a1)(s / rc), 200)
        return math.log(np.sum(ws * s**4 * np.exp(e)) / target)

    trial = np.linspace(-15, 15, 601)
    err = np.array([norm_error(a) for a in trial])
    found = []
    for i in np.where(err[:-1] * err[1:] < 0)[0]:
        p = exponent(brentq(norm_error, trial[i], trial[i + 1], xtol=1e-13))
        u = s**2 * np.exp(p(s / rc))
        du = u * (2 / s + p.deriv()(s / rc) / rc)
        found.append((np.sum(ws * (du**2 / 2 + u**2 / s**2)), p))
    assert found, 'no norm-conserving solution'
    p = min(found, key=lambda item: item[0])[1]   # smoothest solution

    def inner(y):
        u = y**2 * np.exp(p(y / rc))
        return u, u * (2 / y + p.deriv()(y / rc) / rc)
    return join(inner, f, rc), p


def pseudopotential(p, rc, eps, V):
    t = np.minimum(r / rc, 1.0)
    p1, p2 = p.deriv()(t) / rc, p.deriv(2)(t) / rc**2
    return np.where(r < rc, eps + 2 * p1 / r + (p2 + p1**2) / 2, V)


def paw_partial_wave(f, rc):
    """Even-polynomial partial wave, three derivatives matched, norm free."""
    M = np.array([[math.perm(2 * i + 2, k) for i in range(4)]
                  for k in range(4)], float)
    d = [float(f.derivative(k)(rc)) * rc**k if k else float(f(rc))
         for k in range(4)]
    full = np.zeros(9)
    full[2::2] = np.linalg.solve(M, d)
    poly = Polynomial(full)
    s, ws = panels(np.linspace(0, rc, 9))
    missing = np.sum(ws * (f(s)**2 - poly(s / rc)**2))
    return join(lambda y: (poly(y / rc), poly.deriv()(y / rc) / rc),
                f, rc), missing


# ---------- residual kinetic energy ----------
q = np.linspace(0, 100, 2001)


def residual_curve(wave, rc):
    """Real-space kinetic energy, and the part of it above each q."""
    end = 28.0
    edges = np.concatenate([
        np.linspace(0, rc, math.ceil(rc / 0.1) + 1),
        np.linspace(rc, end, math.ceil((end - rc) / 0.1) + 1)[1:]])
    s, ws = panels(edges)
    u, du = wave(s)
    T = np.sum(ws * (du**2 / 2 + u**2 / s**2))
    z = np.outer(q[1:], s)
    uq = np.zeros(len(q))
    uq[1:] = math.sqrt(2 / math.pi) * ((np.sin(z) / z - np.cos(z)) @ (ws * u))
    below = cumulative_trapezoid(q**2 * uq**2 / 2, q, initial=0)
    return T, T - below


def q_cut(res, delta):
    assert res[-1] < delta < res[0]
    i = np.where(res > delta)[0][-1]
    return q[i] + (q[i + 1] - q[i]) * (res[i] - delta) / (res[i] - res[i + 1])


def E_cut(res, delta):
    return q_cut(res, delta)**2 / 2


DELTA, TIGHT, FACTOR, RC_SAME = 1e-3, 1e-4, 1.3, 1.5
T_ae, E_ae, T_ps, res_ps, rc_rel, V0, E_same = {}, {}, {}, {}, {}, {}, {}
waves = {}
for name, f, m, eps, V in (('O 2p', u_O, m_O, eps_O, V_O),
                           ('S 3p', u_S, m_S, eps_S, V_S)):
    T_ae[name], res = residual_curve(all_electron(f), m)
    E_ae[name] = E_cut(res, DELTA)
    rc_rel[name] = FACTOR * m
    for rc in (FACTOR * m, RC_SAME):
        wave, p = troullier_martins(f, rc)
        V_ps = pseudopotential(p, rc, eps, V)
        assert abs(radial_states(V_ps, 1)[0][0] - eps) < 5e-5
        T, res = residual_curve(wave, rc)
        assert abs(res[-1]) < 2e-5           # both kinetic energies agree
        if rc == RC_SAME:
            E_same[name] = E_cut(res, DELTA)
        else:
            T_ps[name], res_ps[name], waves[name] = T, res, wave
            V0[name] = eps + 5 * p.coef[2] / rc**2
E1 = {k: E_cut(v, DELTA) for k, v in res_ps.items()}
E2 = {k: E_cut(v, TIGHT) for k, v in res_ps.items()}
assert E1['O 2p'] > E1['S 3p'] and E2['O 2p'] > E2['S 3p']
assert E_ae['S 3p'] > E_ae['O 2p']           # all-electron order is reversed

# ---------- oxygen stretched to the sulfur radius ----------
lam = m_S / m_O


def stretched(s):
    u, du = waves['O 2p'](s / lam)
    return u / lam**0.5, du / lam**1.5


_, res_st = residual_curve(stretched, lam * rc_rel['O 2p'])
E_st = E_cut(res_st, DELTA)
q_law = q_cut(res_ps['O 2p'], lam**2 * DELTA) / lam
assert abs(q_law / q_cut(res_st, DELTA) - 1) < 2e-3

# ---------- PAW partial wave for oxygen ----------
wave_paw, missing = paw_partial_wave(u_O, RC_SAME)
_, res_paw = residual_curve(wave_paw, RC_SAME)
assert abs(res_paw[-1]) < 1e-4   # slower tail: only three derivatives matched
E_paw = E_cut(res_paw, DELTA)
assert E_paw < E_same['O 2p'] and missing > 0

# ---------- output ----------
print(f'Hydrogenic test, Z = {Zh:.0f}: 2p maximum {hyd_max[0]:.4f} bohr')
print(f'Hydrogenic test, Z = {Zh:.0f}: 3p outer maximum {hyd_max[1]:.4f} bohr')
print(f'O 2p level, spline / Gaussian: {eps_O:.5f} / {gauss_eps[0]:.5f} Ha')
print(f'S 3p level, spline / Gaussian: {eps_S:.5f} / {gauss_eps[1]:.5f} Ha')
print(f'S 2p level: {e_S[0]:.4f} Ha')
print(f'O 2p radial maximum: {m_O:.4f} bohr')
print(f'S 3p outer radial maximum: {m_S:.4f} bohr')
print(f'S 2p radial maximum: {m_S2p:.4f} bohr')
print(f'S 3p node radius: {node_S:.4f} bohr')
print(f'S 3p charge inside its node: {inner_charge:.4f} electron')
print(f'Ratio of maxima S 3p / O 2p: {lam:.4f}')
print(f'Point ion +6, 2p radial maximum: {m_pt:.4f} bohr')
for radius in (0.5, 1.0, 2.0):
    vo, vs = [np.interp(radius, r, r * V) / radius for V in (V_O, V_S)]
    print(f'Effective potential at {radius} bohr, O / S: {vo:.3f} / {vs:.3f} Ha')
print(f'Residual kinetic energy, standard / tight: {DELTA} / {TIGHT} Ha')
print(f'Relative pseudization radius: {FACTOR} times the maximum')
for k in ('O 2p', 'S 3p'):
    print(f'{k} all-electron kinetic energy: {T_ae[k]:.4f} Ha')
    print(f'{k} all-electron cutoff, standard: {E_ae[k]:.1f} Ha')
    print(f'{k} pseudization radius: {rc_rel[k]:.4f} bohr')
    print(f'{k} pseudized kinetic energy: {T_ps[k]:.4f} Ha')
    print(f'{k} screened pseudopotential at r = 0: {V0[k]:.3f} Ha')
    print(f'{k} cutoff, standard: {E1[k]:.2f} Ha = {E1[k]*HARTREE_EV:.0f} eV')
    print(f'{k} cutoff, tight: {E2[k]:.2f} Ha')
print(f"Cutoff ratio O/S, standard: {E1['O 2p'] / E1['S 3p']:.3f}")
print(f"Cutoff ratio O/S, tight: {E2['O 2p'] / E2['S 3p']:.3f}")
print(f'Square of the ratio of maxima: {lam**2:.3f}')
print(f'O 2p stretched to S radius, cutoff: {E_st:.2f} Ha')
print(f'Same from the stretching law: {q_law**2 / 2:.2f} Ha')
print(f'Common pseudization radius: {RC_SAME} bohr')
for k in ('O 2p', 'S 3p'):
    print(f'{k} cutoff at common radius: {E_same[k]:.2f} Ha')
print(f'O 2p PAW partial wave cutoff: {E_paw:.2f} Ha = '
      f'{E_paw * HARTREE_EV:.0f} eV')
print(f'O 2p norm left to PAW augmentation: {missing:.4f} electron')
print('ALL CHECKS PASSED')
```

It prints:

```
Hydrogenic test, Z = 3: 2p maximum 1.3333 bohr
Hydrogenic test, Z = 3: 3p outer maximum 4.0000 bohr
O 2p level, spline / Gaussian: -0.33826 / -0.33826 Ha
S 3p level, spline / Gaussian: -0.26163 / -0.26163 Ha
S 2p level: -5.7511 Ha
O 2p radial maximum: 0.8131 bohr
S 3p outer radial maximum: 1.5985 bohr
S 2p radial maximum: 0.3261 bohr
S 3p node radius: 0.5802 bohr
S 3p charge inside its node: 0.0304 electron
Ratio of maxima S 3p / O 2p: 1.9659
Point ion +6, 2p radial maximum: 0.8316 bohr
Effective potential at 0.5 bohr, O / S: -6.951 / -11.235 Ha
Effective potential at 1.0 bohr, O / S: -1.871 / -3.168 Ha
Effective potential at 2.0 bohr, O / S: -0.402 / -0.719 Ha
Residual kinetic energy, standard / tight: 0.001 / 0.0001 Ha
Relative pseudization radius: 1.3 times the maximum
O 2p all-electron kinetic energy: 2.5527 Ha
O 2p all-electron cutoff, standard: 346.9 Ha
O 2p pseudization radius: 1.0571 bohr
O 2p pseudized kinetic energy: 2.4027 Ha
O 2p screened pseudopotential at r = 0: -13.910 Ha
O 2p cutoff, standard: 48.33 Ha = 1315 eV
O 2p cutoff, tight: 83.43 Ha
S 3p all-electron kinetic energy: 1.9469 Ha
S 3p all-electron cutoff, standard: 1193.1 Ha
S 3p pseudization radius: 2.0780 bohr
S 3p pseudized kinetic energy: 0.6952 Ha
S 3p screened pseudopotential at r = 0: -2.209 Ha
S 3p cutoff, standard: 5.93 Ha = 161 eV
S 3p cutoff, tight: 10.86 Ha
Cutoff ratio O/S, standard: 8.156
Cutoff ratio O/S, tight: 7.678
Square of the ratio of maxima: 3.865
O 2p stretched to S radius, cutoff: 10.79 Ha
Same from the stretching law: 10.79 Ha
Common pseudization radius: 1.5 bohr
O 2p cutoff at common radius: 28.64 Ha
S 3p cutoff at common radius: 6.42 Ha
O 2p PAW partial wave cutoff: 15.27 Ha = 415 eV
O 2p norm left to PAW augmentation: 0.2655 electron
ALL CHECKS PASSED
```
